\section*{Matching InGaAs to InP with Vegard's law}

\section{Problem}

A layer of the alloy In$_x$Ga$_{1-x}$As is to be grown on an InP wafer. All three materials, GaAs, InAs and InP, have the zincblende structure, so each is described by one cubic lattice constant:
\begin{equation}
a_G=5.653,\qquad a_I=6.058,\qquad a_S=5.869\ \text{angstrom}
\end{equation}
for GaAs, InAs and the InP substrate. The number $x$ is the fraction of group-III sites occupied by indium. It is not the fraction of all atoms: half of the sites hold arsenic whatever the value of $x$.

Which $x$ gives the free alloy the lattice constant of InP? How many digits of the answer are justified, and what misfit remains if the composition is slightly wrong?

The misfit is defined as
\begin{equation}
f=\frac{a_f-a_S}{a_S},
\label{misfit}
\end{equation}
where $a_f$ is the lattice constant the film would have if it were free. Matching means $f=0$. A film that follows the substrate without defects takes the in-plane spacing $a_S$, so its in-plane strain, relative to its own free state, is
\begin{equation}
\varepsilon=\frac{a_S-a_f}{a_f}=-\frac{f}{1+f}\approx -f .
\end{equation}
A negative $f$ therefore means a film stretched in the plane, and a positive $f$ a compressed one.

The two pure compounds show why an alloy is needed:
\begin{align}
f_{\rm GaAs}&=\frac{5.653-5.869}{5.869}=-3.68\ \text{percent},\\
f_{\rm InAs}&=\frac{6.058-5.869}{5.869}=+3.22\ \text{percent}.
\end{align}
One is too small and the other too large. If the lattice constant varies continuously with composition, some mixture must fit.

\section{First estimate by scaling}

Replacing all the gallium by indium lengthens the cubic cell by
\begin{equation}
\Delta=a_I-a_G=0.405\ \text{angstrom}.
\end{equation}
If a fraction $x$ of the replacement produces about the same fraction of the lengthening, the change scales as $x\Delta$. The change needed is $a_S-a_G=0.216$ angstrom. With one digit kept in each length,
\begin{equation}
x_{\rm est}\sim\frac{0.2}{0.4}=0.5 .
\end{equation}

The misfits tell the same story: they have opposite signs and similar sizes, so the mixture should be nearly even. They also give the direction of the correction. GaAs is farther from InP than InAs is, so the alloy must contain somewhat more indium than gallium.

\section{Exact solution within Vegard's law}

\subsection{Why the lattice constant is nearly linear in composition}

Vegard's law states that
\begin{equation}
a(x)=(1-x)a_G+x a_I=a_G+x\Delta .
\label{vegard}
\end{equation}
It is an approximation, and an elastic model shows what it rests on. Let $\sigma_i=1$ if group-III site $i$ holds indium and $\sigma_i=0$ if it holds gallium. Take pure GaAs as the reference, and collect in a vector $q$ the change $\eta=a-a_G$ of the lattice constant and the displacements of all atoms. The crystal is kept cubic on average, and its centre of mass is fixed.

Each bond has a preferred length, and each pair of bonds at an atom has a preferred angle. Let $\delta=\sqrt3\,\Delta/4$ be the difference between the free In--As and Ga--As bond lengths. For small $\delta$, the departure of the $m$th bond or angle from its preferred value is linear in $q$ and in the occupations. The energy is then
\begin{equation}
E=\frac12\sum_m k_m\left(L_m\!\cdot q-\delta\sum_i g_{mi}\sigma_i\right)^2 .
\label{quadratic}
\end{equation}
The vectors $L_m$ and numbers $g_{mi}$ follow from the geometry of the reference crystal. The essential assumption is that the force constants $k_m$ do not depend on whether indium or gallium is present.

At the minimum the derivative with respect to $q$ vanishes:
\begin{equation}
\sum_m k_m L_m(L_m\!\cdot q)=\delta\sum_i\sigma_i\sum_m k_m g_{mi}L_m .
\end{equation}
The left side is a fixed matrix acting on $q$; the right side is a sum of one source per indium atom. For a stable crystal the matrix can be inverted, because rigid translation has been excluded. The solution is thus a sum of separate responses, and its lattice component has the form
\begin{equation}
\eta=\delta\sum_i c_i\sigma_i .
\end{equation}
A translation of the reference crystal carries any group-III site into any other without changing the lattice constant. All $c_i$ therefore equal one number $c$. With $N$ group-III sites, $\sum_i\sigma_i=Nx$, so
\begin{equation}
\eta=\delta cNx .
\end{equation}
At $x=1$ the crystal is InAs and $\eta=\Delta$, which fixes $\delta cN=\Delta$. Hence $\eta=x\Delta$, which is \eqref{vegard}.

The arrangement of the indium atoms has dropped out at this order. If each kind of bond keeps its own preferred length in the alloy, two things can still spoil the result: force constants that differ between the compounds, and terms of second order in the size difference. In a real alloy the preferred length may also depend somewhat on the neighboring atoms.

\subsection{The matching composition}

Setting $a(x)=a_S$ in \eqref{vegard} gives $a_G+x\Delta=a_S$. Subtracting $a_G$ and dividing by $\Delta$,
\begin{equation}
x_m=\frac{a_S-a_G}{a_I-a_G}
=\frac{0.216}{0.405}=\frac{8}{15}=0.533 .
\label{match}
\end{equation}
The alloy matches InP at about 53 percent indium and 47 percent gallium on the group-III sites. Since $\Delta\neq0$, the straight line meets the target once.

The fraction $8/15$ can be checked by adding lengths:
\begin{equation}
8(6.058)+7(5.653)=48.464+39.571=88.035=15(5.869),
\end{equation}
in angstrom. This is a check of the average, not a picture of the alloy as eight complete InAs cells beside seven GaAs cells.

The limits of \eqref{match} are as they should be. A substrate with $a_S=a_G$ requires $x_m=0$, and one with $a_S=a_I$ requires $x_m=1$. For a substrate outside this interval the formula gives a negative fraction or one above unity: no unstrained alloy of these two compounds then fits.

\subsection{How many digits are justified}

Suppose each lattice constant may be wrong by up to $h=0.0005$ angstrom, half a unit in its last digit. Differentiating \eqref{match},
\begin{align}
\frac{\partial x_m}{\partial a_S}&=\frac1\Delta,\\
\frac{\partial x_m}{\partial a_G}&=\frac{-\Delta+(a_S-a_G)}{\Delta^2}=-\frac{1-x_m}{\Delta},\\
\frac{\partial x_m}{\partial a_I}&=-\frac{a_S-a_G}{\Delta^2}=-\frac{x_m}{\Delta}.
\end{align}
The worst case has the errors signed so that all three shift $x_m$ the same way: $a_S$ too large with $a_G$ and $a_I$ too small, or the reverse. To first order,
\begin{equation}
|\delta x_m|\le\frac h\Delta\left[1+(1-x_m)+x_m\right]=\frac{2h}{\Delta}
=\frac{0.001}{0.405}=0.0025 .
\end{equation}
Direct evaluation with every combination of the extreme inputs gives a range from 0.5309 to 0.5358. The inputs thus support ``about 53 percent'', while the third decimal of $x_m$ is uncertain even if Vegard's law is accepted without correction.

\subsection{The misfit left by a composition error}

Insert \eqref{vegard} into \eqref{misfit} and replace $a_S$ in the numerator by $a_G+x_m\Delta$:
\begin{equation}
f(x)=\frac{a_G+x\Delta-a_G-x_m\Delta}{a_S}
=\frac{\Delta}{a_S}(x-x_m).
\label{slope}
\end{equation}
A change of 0.01 in $x$ changes the misfit by $0.01(0.405/5.869)$, or 0.069 percent. If the composition is rounded to $x=0.53$,
\begin{equation}
a(0.53)=5.653+0.53(0.405)=5.86765\ \text{angstrom},
\end{equation}
and $f=-0.023$ percent. The film is very slightly stretched in the plane. The rounding of the inputs alone spreads this value from $-0.040$ to $-0.006$ percent, so only its sign and order of magnitude are fixed.

For small strain and fixed elastic constants, the stored elastic energy per volume is proportional to $f^2$. By this scaling the rounded alloy stores a fraction of about $(0.023/3.68)^2$, a few times $10^{-5}$, of the energy density of an equally coherent GaAs film. That comparison ignores the difference in elastic constants, and a thick GaAs film would not in fact remain coherent at so large a misfit.

\section{Comparison of the estimate and the solution}

The estimate was 0.5 and the solution is 0.533. The estimate is low by 0.033, or about 6 percent of the solution. The difference can be traced to the discarded digits:
\begin{equation}
\frac{0.216}{0.405}=\frac{0.2}{0.4}\,\frac{1.08}{1.0125}=0.5\times1.067=0.533 .
\end{equation}
Rounding the required lengthening lowered the numerator by a factor 1.08; rounding the full lengthening lowered the denominator by only 1.0125. The two errors partly cancel.

The same difference has a geometric form. An even mixture has the midpoint lattice constant $(a_G+a_I)/2=5.8555$ angstrom. InP lies 0.0135 angstrom above it, and
\begin{equation}
x_m-\frac12=\frac{0.0135}{0.405}=0.033 .
\end{equation}

Whether the estimate is good enough depends on its use. It correctly predicts a nearly even alloy. As a composition for growth it would leave, by \eqref{slope}, a misfit of $-0.033(0.405/5.869)$, about $-0.23$ percent. This is ten times the misfit left by rounding to 0.53.

The estimate and the solution share the linear law, so their agreement says nothing about the accuracy of that law. This needs a separate calculation.

\section{How far Vegard's law can be trusted}

\subsection{A relaxed random crystal}

The Keating model assigns an energy to stretched bonds and bent angles:
\begin{equation}
\begin{split}
E={}&\sum_b\frac{3\alpha_b}{8d_b^2}(r_b^2-d_b^2)^2\\
&+\sum_{p,q}\frac{3\beta_{pq}}{8d_pd_q}
\left(\mathbf r_p\!\cdot\mathbf r_q+\frac{d_pd_q}{3}\right)^2 .
\end{split}
\end{equation}
Here $d$ is a free bond length, $\mathbf r$ a bond vector, and $p,q$ are two bonds meeting at an atom. The second bracket vanishes when both bonds have their free lengths and meet at the tetrahedral angle, whose cosine is $-1/3$. It therefore responds to stretching as well as to bending. For unlike bonds, $\beta_{pq}$ is the mean of their two bending constants.

Four random crystals of 216 atoms were relaxed, each with indium on 58 of its 108 group-III sites, so that $x=0.537$. The atomic positions and the cubic lattice constant were free. With equal force constants, $\alpha=37.5$ and $\beta=7.5$ N/m, the mean deviation from Vegard's law was $-0.00635$ angstrom. When the size difference was halved about the same midpoint, with the arrangements and force constants held fixed, it became $-0.00159$ angstrom. The ratio is 0.250. A first-order deviation would have halved; a quarter is the mark of a second-order one, as the derivation requires. In cells of up to 1000 atoms at nearly the same $x$, the deviation for the full size difference settles near $-0.0064$ angstrom, so its last quoted digit is not significant.

The relaxed crystals also show what the average conceals. With the unequal force constants given below, the mean Ga--As and In--As bonds are 2.470 and 2.599 angstrom, against free lengths of 2.448 and 2.623 angstrom. The alloy keeps 73 to 74 percent of the difference between the free bonds, depending on the arrangements sampled. A common lattice constant does not mean a common bond length; much of the size difference is taken up by local displacements.

These displacements give one reason for a lattice smaller than the straight line predicts. Let $\mathbf n_b$ be the ideal direction of bond $b$. A bond is at least as long as its projection, $r_b\ge\mathbf r_b\cdot\mathbf n_b$. When the projections are averaged over the crystal, the displacement of each atom is multiplied by the sum of its four ideal bond directions, which is zero. What remains is the ideal length, so
\begin{equation}
\langle r_b\rangle\ge\frac{\sqrt3}{4}a .
\end{equation}
Tilted bonds thus span a smaller lattice than straight bonds of the same mean length. The effect is quadratic in the tilt. It is one second-order contribution; the calculation does not separate it from the others.

\subsection{Unequal stiffness}

A simpler limit shows the effect of stiffness. Suppose that no local relaxation is allowed and every cell must have the same lattice constant $a$. Let $K_G$ and $K_I$ be the stiffnesses of GaAs and InAs cells. The energy per cell is
\begin{equation}
\frac{E}{N}=\frac{1-x}{2}K_G(a-a_G)^2+\frac{x}{2}K_I(a-a_I)^2 .
\end{equation}
Setting its derivative to zero, with $\bar K=(1-x)K_G+xK_I$, gives
\begin{equation}
a=\frac{(1-x)K_Ga_G+xK_Ia_I}{\bar K}=a_G+\frac{xK_I}{\bar K}\Delta .
\end{equation}
Subtract $a_G+x\Delta$ and use $K_I-\bar K=(1-x)(K_I-K_G)$:
\begin{equation}
a-a(x)=x(1-x)\frac{K_I-K_G}{\bar K}\Delta .
\end{equation}
The stiffer compound pulls the average toward its own size. If GaAs is stiffer, the deviation is negative, but only as long as the energy is quadratic. The cells here are strained by more than 3 percent, and real crystals stiffen under compression and soften under tension; with a pressure derivative of the bulk modulus $B'\approx4.5$, as in real GaAs and InAs, the same unrelaxed limit gives a positive deviation of about $0.02$ angstrom. For this quadratic energy it vanishes for equal stiffness and at both pure ends. The Keating energy is not quadratic in the bond length, so it can give a deviation even for equal force constants.

In the relaxed crystals, rough typical constants were used: $\alpha=40$ and $\beta=9$ N/m for GaAs, $\alpha=35$ and $\beta=6$ N/m for InAs. The deviation grew from $-0.00635$ to $-0.0113$ angstrom, in the direction this limit predicts. The four arrangements differed among themselves by about 0.0005 angstrom from lowest to highest, and in cells of up to 1000 atoms the mean settles near $-0.0114$ angstrom.

To restore the match, the indium fraction must rise by about
\begin{equation}
\delta x\approx\frac{0.0113}{0.405}=0.028 ,
\end{equation}
if the deviation changes little over this interval. The model would then match InP near 56 percent indium rather than 53. This shift is some ten times the bound from input rounding. It is an estimate from a simple force model with rough constants, not a measured correction. It also depends on the anharmonic terms of the energy, which the harmonic constants do not fix. For a uniformly strained pure crystal the Keating energy is proportional to $(a^2-a_0^2)^2$, which gives $B'=0$ instead of the real value near 4.5. A force model with the same harmonic constants, its angle term written in the cosine of the angle and its bond terms chosen to give $B'=4.5$, shifts $x$ by only about 0.01, four times the bound, and for equal force constants its deviation is slightly positive. It suggests that the accuracy of the linear law, rather than the arithmetic, may limit the prediction.

\subsection{Temperature}

Lattice constants given at room temperature define a match at room temperature. Let $\alpha_G^T$, $\alpha_I^T$ and $\alpha_S^T$ be the linear expansion coefficients of GaAs, InAs and InP. Differentiating \eqref{vegard} with respect to temperature at fixed $x$, and dividing by $a_f$, gives the coefficient of the film:
\begin{equation}
\alpha_f^T=\frac{(1-x)a_G\alpha_G^T+xa_I\alpha_I^T}{a_f}.
\end{equation}
For a film matched at the lower temperature, $a_f=a_S$ there. After a rise $\delta T$,
\begin{equation}
f_{\rm hot}=\frac{(\alpha_f^T-\alpha_S^T)\,\delta T}{1+\alpha_S^T\,\delta T}
\approx(\alpha_f^T-\alpha_S^T)\,\delta T .
\end{equation}

Take rough coefficients of 6.0, 4.5 and $4.5\times10^{-6}$ per K for GaAs, InAs and InP, constant between 300 K and a growth temperature of 800 K. The film then has $\alpha_f^T=5.17\times10^{-6}$ per K, and the misfit at growth is about $+0.034$ percent. By \eqref{slope}, matching at 800 K instead would require $x$ to be lower by 0.005, near 0.528; other plausible choices of the coefficients give values from about 0.525 to 0.530. Such a film would be slightly stretched after cooling, provided it stayed coherent with the wafer.

\section{The real layer on a wafer}

The alloy grown on InP for infrared detectors and fast transistors is written In$_{0.53}$Ga$_{0.47}$As, in agreement with \eqref{match}. This label is not by itself an independent test of Vegard's law, because the composition may itself have been inferred from a measured lattice constant by means of that law. The lattice constants used here are typical room-temperature values, and 800 K is a rough but reasonable growth temperature. A real layer departs from the assumptions in several ways. Its composition may drift: an error of 0.01 changes the misfit by 0.069 percent, about twice the effect of heating to 800 K found with the rough expansion coefficients above. Its lattice constant need not follow the straight line: simple force models with rough constants put the possible shift in $x$ between about 0.01 and 0.03, depending on the anharmonic form of the energy. For growth, 53 percent is therefore a starting composition, to be adjusted by measuring the misfit of the layer itself.

A small misfit weakens one cause of defects, the strain between film and wafer. It does not show that the alloy is stable against separation into indium-rich and gallium-rich regions, which depends on its free energy of mixing, nor that the interface is clean. The numerical output lists the main values used above.

\section*{Table of computed values}
\begin{verbatim}
lattice constant GaAs, given: 5.653 angstrom
lattice constant InAs, given: 6.058 angstrom
lattice constant InP, given: 5.869 angstrom
InP minus GaAs: 0.216 angstrom
InAs minus GaAs: 0.405 angstrom
matching indium fraction x: 0.5333
matching indium percentage: 53.3 percent
smallest exact count: 8 InAs + 7 GaAs = 15 InP lengths
common length of that count: 88.035 angstrom
assumed error of each input: 0.0005 angstrom
resulting bound on error of x: 0.0025
range of x over all corners: 0.5309 to 0.5358
misfit of GaAs on InP: -3.68 percent
misfit of InAs on InP: 3.22 percent
lattice constant at x = 0.53: 5.8676 angstrom
misfit at x = 0.53: -0.023 percent
misfit per 0.01 change of x: 0.069 percent
crystal model: 216 atoms, 4 random samples
indium sites: 58 of 108, x = 0.5370
stretch constants GaAs, InAs (rough): 40, 35 N/m
bend constants GaAs, InAs (rough): 9, 6 N/m
equal constants, stretch and bend: 37.5, 7.5 N/m
Vegard deviation, equal stiffness: -0.00635 angstrom
same, half the size difference: -0.00159 angstrom
ratio half to full: 0.250
Vegard deviation, unequal stiffness: -0.01131 angstrom
spread between samples (max - min): 0.00051 angstrom
estimated shift of matching x: +0.0279
free bonds Ga-As, In-As: 2.448, 2.623 angstrom
alloy bonds Ga-As, In-As: 2.470, 2.599 angstrom
share of bond difference kept: 74 percent
expansion GaAs, InAs, InP (rough): 6.0, 4.5, 4.5 1e-6/K
room and growth temperature: 300, 800 K
expansion of matched film: 5.17 1e-6/K
misfit at growth, direct: 0.0336 percent
misfit at growth, linear formula: 0.0337 percent
x that would match at growth: 0.5284
shift of x from temperature: -0.0049
\end{verbatim}
